**Silicon consumed by a thermal oxide**

A flat wafer that carries a thermal oxide of thickness x has lost a silicon thickness x_Si = (N_ox/N_Si) x. Here N_Si is the number of silicon atoms per volume of crystal, and N_ox is the number of SiO₂ formula units per volume of oxide. The program asserts that N_Si agrees with the tabulated molar volume of silicon. It also builds the diamond lattice and removes atoms below (001), (110) and (111) surfaces, asserting that the depth reached agrees with the formula to within 0.35 nm for a 100 nm oxide. A second atom count tests the cube-root law for a body that swells freely, and a numerical solution of Hooke's equations tests the volume strain of a stressed film. The output gives a ratio of 0.4415 for an oxide density of 2.20 g/cm³ and 0.4556 for 2.27 g/cm³. For the 100 nm example, the program asserts that this density difference outweighs the combined estimates for thermal stress, excess silicon at the interface and injected atoms.

## Check in Python

```python
# Result under test: a flat silicon wafer carrying a thermal oxide of thickness x
# has lost a silicon thickness x_Si = (N_ox / N_Si) * x, about 0.44 x.
# N_Si: silicon atoms per volume of crystal, 8 / a^3, a = cubic lattice parameter.
# N_ox: SiO2 formula units per volume of oxide, density * N_A / molar mass.
# Lengths are in nm and number densities in nm^-3 unless a name says otherwise.
import numpy as np
from scipy import constants as const

a = const.value("lattice parameter of silicon") * 1e9
molar_volume_si = const.value("molar volume of silicon") * 1e6   # cm^3/mol
N_A = const.N_A
M_si, M_o = 28.085, 15.999              # standard atomic weights, g/mol
M_ox = M_si + 2 * M_o
rho_ox = 2.20                           # amorphous silica, g/cm^3
rho_dense = 2.27                        # rough upper value for thermal oxide
x_oxide = 100.0
NM3_PER_CM3 = 1e21


def oxide_units(density):
    """SiO2 formula units per nm^3 for a mass density in g/cm^3."""
    return density * N_A / M_ox / NM3_PER_CM3


N_si = 8 / a**3
N_ox = oxide_units(rho_ox)
ratio = N_ox / N_si
x_si = ratio * x_oxide

# Atomic density against the separately tabulated molar volume.
N_si_molar = N_A / molar_volume_si / NM3_PER_CM3
assert abs(N_si / N_si_molar - 1) < 1e-6
molar_ratio = molar_volume_si / (M_ox / rho_ox)
assert abs(molar_ratio / ratio - 1) < 1e-6
assert round(ratio, 2) == 0.44

# Diamond lattice in units of a; a small shift keeps atoms off box boundaries.
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25]) + np.array([0.013, 0.029, 0.041])


def cell_grid(first, last):
    index = np.arange(first, last)
    mesh = np.meshgrid(index, index, index, indexing="ij")
    return np.stack(mesh, axis=-1).reshape(-1, 3)


def depth_by_counting(normal, side1, side2, cells):
    """Remove atoms from the top of a periodic column until they suffice
    for an oxide of thickness x_oxide on the same area; return the depth."""
    normal, side1, side2 = (np.array(v, float) for v in (normal, side1, side2))
    len1, len2 = np.linalg.norm(side1), np.linalg.norm(side2)
    u1, u2 = side1 / len1, side2 / len2
    n = normal / np.linalg.norm(normal)
    p1, p2 = cells @ u1, cells @ u2
    near = (p1 > -2) & (p1 < len1 + 2) & (p2 > -2) & (p2 < len2 + 2)
    atoms = (cells[near][:, None, :] + basis).reshape(-1, 3)
    q1, q2, depth = atoms @ u1, atoms @ u2, atoms @ n
    inside = (q1 >= 0) & (q1 < len1) & (q2 >= 0) & (q2 < len2) & (depth >= 0)
    needed = int(round(N_ox * len1 * len2 * a**2 * x_oxide))
    return np.sort(depth[inside])[needed - 1] * a, needed


column_cells = cell_grid(-4, 88)
surfaces = {
    "(001)": ((0, 0, 1), (1, 0, 0), (0, 1, 0)),
    "(110)": ((1, 1, 0), (0, 0, 1), (.5, -.5, 0)),
    "(111)": ((1, 1, 1), (.5, -.5, 0), (.5, .5, -1)),
}
# Atoms come in planes: allow one (111) repeat, 0.58 a, plus count rounding.
plane_tolerance = 0.65 * a
counted = {}
for name, vectors in surfaces.items():
    counted[name] = depth_by_counting(*vectors, column_cells)
    assert abs(counted[name][0] - x_si) < plane_tolerance

# Free swelling in all directions: find the silicon cube that holds as many
# silicon atoms as an oxide cube, by counting atoms outward from the centre.
oxide_edge = 20.0
cube_atoms = (cell_grid(-17, 17)[:, None, :] + basis).reshape(-1, 3)
half_edges = np.sort(np.abs(cube_atoms).max(axis=1)) * a
si_edge_counted = 2 * half_edges[int(round(N_ox * oxide_edge**3)) - 1]
free_ratio = ratio ** (1 / 3)
assert abs(si_edge_counted - free_ratio * oxide_edge) < a / 2

# Thermal mismatch: oxide stress-free at growth, then cooled on the wafer.
T_growth, T_room = 1000.0, 20.0         # degrees Celsius
alpha_si, alpha_ox = 4.0e-6, 0.5e-6     # rough mean linear expansion, 1/K
poisson, young = 0.17, 70.0             # rough silica values; young in GPa
strain = -(alpha_si - alpha_ox) * (T_growth - T_room)
# Hooke's law, unknowns: in-plane stress and normal strain; normal stress zero.
hooke = np.array([[(1 - poisson) / young, 0.0],
                  [-2 * poisson / young, -1.0]])
stress, normal_strain = np.linalg.solve(hooke, [strain, 0.0])
volume_strain = 2 * strain + normal_strain
formula_strain = 2 * strain * (1 - 2 * poisson) / (1 - poisson)
assert abs(volume_strain / formula_strain - 1) < 1e-10

# Changes of the consumed silicon for the same final oxide thickness.
ratio_dense = oxide_units(rho_dense) / N_si
shift_density = (ratio_dense - ratio) * x_oxide
shift_stress = x_si * (1 / (1 + volume_strain) - 1)
shift_interface = a / 4                 # one (001) atomic layer of excess Si
injected_fraction = 1e-3                # rough
shift_injected = injected_fraction * x_si
assert shift_density > shift_stress + shift_interface + shift_injected

si_target = 50.0
print(f"silicon lattice parameter: {a:.4f} nm")
print(f"molar mass of SiO2: {M_ox:.3f} g/mol")
print(f"oxide density (input): {rho_ox:.2f} g/cm^3")
print(f"N_Si: {N_si:.2f} nm^-3")
print(f"N_ox: {N_ox:.2f} nm^-3")
print(f"molar volume of silicon: {molar_volume_si:.3f} cm^3/mol")
print(f"molar volume of oxide: {M_ox / rho_ox:.2f} cm^3/mol")
print(f"silicon consumed per oxide thickness: {ratio:.4f}")
print(f"same ratio from molar volumes: {molar_ratio:.4f}")
print(f"oxide grown per silicon thickness: {1 / ratio:.3f}")
print(f"oxide thickness (input): {x_oxide:.1f} nm")
print(f"silicon consumed: {x_si:.2f} nm")
print(f"rise of outer surface: {x_oxide - x_si:.2f} nm")
print(f"oxide needed to consume {si_target:.0f} nm Si: "
      f"{si_target / ratio:.1f} nm")
for name, (depth, number) in counted.items():
    print(f"counted depth, {name} surface: {depth:.2f} nm ({number} atoms)")
print(f"tolerance of counted depth: {plane_tolerance:.2f} nm")
print(f"length ratio for free swelling: {free_ratio:.3f}")
print(f"oxide cube edge in free-swelling count: {oxide_edge:.1f} nm")
print(f"silicon cube edge, counted: {si_edge_counted:.2f} nm")
print(f"silicon cube edge, formula: {free_ratio * oxide_edge:.2f} nm")
print(f"dense oxide density (rough input): {rho_dense:.2f} g/cm^3")
print(f"ratio for dense oxide: {ratio_dense:.4f}")
print(f"growth and room temperature: {T_growth:.0f}, {T_room:.0f} deg C")
print(f"mean expansion of Si, oxide (rough): {alpha_si:.1e}, {alpha_ox:.1e} 1/K")
print(f"Poisson ratio of oxide (rough): {poisson:.2f}")
print(f"Young modulus of oxide (rough): {young:.0f} GPa")
print(f"in-plane elastic strain of oxide: {100 * strain:.3f} %")
print(f"in-plane stress of oxide: {stress:.2f} GPa")
print(f"volume strain of oxide: {100 * volume_strain:.3f} %")
print(f"injected fraction (rough input): {injected_fraction:.0e}")
print(f"extra Si consumed, dense oxide: {shift_density:.2f} nm")
print(f"extra Si consumed, thermal stress: {shift_stress:.2f} nm")
print(f"extra Si consumed, interface layer: {shift_interface:.2f} nm")
print(f"extra Si consumed, injected atoms: {shift_injected:.3f} nm")
print("done: every assertion held")
```

Output:

```
silicon lattice parameter: 0.5431 nm
molar mass of SiO2: 60.083 g/mol
oxide density (input): 2.20 g/cm^3
N_Si: 49.94 nm^-3
N_ox: 22.05 nm^-3
molar volume of silicon: 12.059 cm^3/mol
molar volume of oxide: 27.31 cm^3/mol
silicon consumed per oxide thickness: 0.4415
same ratio from molar volumes: 0.4415
oxide grown per silicon thickness: 2.265
oxide thickness (input): 100.0 nm
silicon consumed: 44.15 nm
rise of outer surface: 55.85 nm
oxide needed to consume 50 nm Si: 113.2 nm
counted depth, (001) surface: 44.01 nm (650 atoms)
counted depth, (110) surface: 43.99 nm (460 atoms)
counted depth, (111) surface: 44.16 nm (563 atoms)
tolerance of counted depth: 0.35 nm
length ratio for free swelling: 0.761
oxide cube edge in free-swelling count: 20.0 nm
silicon cube edge, counted: 15.22 nm
silicon cube edge, formula: 15.23 nm
dense oxide density (rough input): 2.27 g/cm^3
ratio for dense oxide: 0.4556
growth and room temperature: 1000, 20 deg C
mean expansion of Si, oxide (rough): 4.0e-06, 5.0e-07 1/K
Poisson ratio of oxide (rough): 0.17
Young modulus of oxide (rough): 70 GPa
in-plane elastic strain of oxide: -0.343 %
in-plane stress of oxide: -0.29 GPa
volume strain of oxide: -0.545 %
injected fraction (rough input): 1e-03
extra Si consumed, dense oxide: 1.40 nm
extra Si consumed, thermal stress: 0.24 nm
extra Si consumed, interface layer: 0.14 nm
extra Si consumed, injected atoms: 0.044 nm
done: every assertion held
```
